# The antiferromagnetic gap of the half-filled square-lattice Hubbard model

## Problem

Electrons on a square lattice of $N$ sites with unit lattice constant obey

$$H=-t\sum_{\langle ij\rangle\sigma}\left(c^\dagger_{i\sigma}c_{j\sigma}+\text{h.c.}\right)+U\sum_i n_{i\uparrow}n_{i\downarrow},\qquad t,U>0 .$$

There is one electron per site, the temperature is zero and $N\to\infty$. Treat the interaction in Hartree-Fock theory with collinear, two-sublattice order,

$$\langle n_{i\sigma}\rangle=\tfrac12+\tfrac{\sigma}{2}(-1)^i m,\qquad \sigma=\pm1,\qquad \Delta=\tfrac12Um ,$$

where $(-1)^i$ is $+1$ on one sublattice and $-1$ on the other. Energies are measured in units of $t$.

**(a)** Derive the equation that fixes $\Delta$. Show that it has one positive solution for every $U>0$, and that this solution lies below the paramagnet in energy.

**(b)** Find the density of states and its behaviour near the Fermi level.

**(c)** Find $\Delta$ for $U/t\to0$, including the prefactor.

**(d)** Compare the result with numerical solutions, and find the energy gained by ordering at weak coupling.

Two variations then ask which features of the band are responsible for the law found in (c).

## Hints

1. With $\mathbf Q=(\pi,\pi)$, the staggered potential couples $\mathbf k$ to $\mathbf k+\mathbf Q$. Compare $\varepsilon_{\mathbf k+\mathbf Q}$ with $\varepsilon_{\mathbf k}$.
2. The variables $a=(k_x+k_y)/2$ and $b=(k_x-k_y)/2$ turn the band energy into a product.
3. In (c), separate the small-energy form of the density of states from the rest. The term linear in $\ln(1/\Delta)$ fixes the prefactor. An additive constant in the gap equation does not change the prefactor, but it sets the first correction to the law, so it is worth finding.
4. The constant from the regular part follows from the moments of the band energy, which factorize in $a$ and $b$.

## Solution

### (a) The gap equation

Write each density as its mean plus a fluctuation and drop the product of fluctuations:

$$Un_{i\uparrow}n_{i\downarrow}\to U\left(\langle n_{i\downarrow}\rangle n_{i\uparrow}+\langle n_{i\uparrow}\rangle n_{i\downarrow}-\langle n_{i\uparrow}\rangle\langle n_{i\downarrow}\rangle\right).$$

Spin-flip averages vanish for collinear order. An electron of spin $\sigma$ feels the density of the opposite spin, so its potential is $U/2-\sigma(-1)^i\Delta$. The band energy is

$$\varepsilon_{\mathbf k}=-2t(\cos k_x+\cos k_y),\qquad \varepsilon_{\mathbf k+\mathbf Q}=-\varepsilon_{\mathbf k}.$$

The second relation is perfect nesting. Since $\sum_i(-1)^in_{i\sigma}=\sum_{\mathbf k}c^\dagger_{\mathbf k+\mathbf Q\sigma}c_{\mathbf k\sigma}$, the pair $(\mathbf k,\mathbf k+\mathbf Q)$ has the Hamiltonian

$$\frac U2+h,\qquad h=\begin{pmatrix}\varepsilon_{\mathbf k}&-\sigma\Delta\\-\sigma\Delta&-\varepsilon_{\mathbf k}\end{pmatrix}.$$

Because $h^2=(\varepsilon_{\mathbf k}^2+\Delta^2)\mathbb 1$, its eigenvalues are $\pm E_{\mathbf k}$ with $E_{\mathbf k}=\sqrt{\varepsilon_{\mathbf k}^2+\Delta^2}$. The lower band holds $N/2$ electrons of each spin, so half filling fills it completely. The smallest $E_{\mathbf k}$ is $\Delta$, reached where $\varepsilon_{\mathbf k}=0$, and the full band gap is therefore $2\Delta$.

The projector on the lower state is $\frac12(\mathbb 1-h/E_{\mathbf k})$. Its off-diagonal element gives

$$\langle c^\dagger_{\mathbf k+\mathbf Q\sigma}c_{\mathbf k\sigma}\rangle=\frac{\sigma\Delta}{2E_{\mathbf k}}.$$

Let $\langle\cdots\rangle_{\mathbf k}$ be the average over the full Brillouin zone. The staggered density of spin $\sigma$ is $\sigma m/2=\sigma\Delta/U$, so self-consistency requires $\Delta/U=\langle\Delta/2E\rangle_{\mathbf k}$. For $\Delta\neq0$,

$$\boxed{\frac1U=F(\Delta),\qquad F(\Delta)=\left\langle\frac{1}{2\sqrt{\varepsilon_{\mathbf k}^2+\Delta^2}}\right\rangle_{\mathbf k}}$$

$F$ is continuous and strictly decreasing for $\Delta>0$. It tends to zero as $\Delta\to\infty$. It diverges as $\Delta\to0$, because the density of states does not vanish at $\varepsilon=0$, as part (b) shows. There is therefore one positive root for each $U>0$.

For the energy per site, the two spins in the lower band contribute $U/2-\langle E\rangle_{\mathbf k}$. The subtracted product of densities contributes $-U(1-m^2)/4=-U/4+\Delta^2/U$. Together,

$$e(\Delta)=\frac U4+\frac{\Delta^2}{U}-\langle E\rangle_{\mathbf k},\qquad \frac{de}{d\Delta}=2\Delta\left[\frac1U-F(\Delta)\right].$$

The derivative is negative below the root and positive above it. The expression $e$ equals the Hartree-Fock energy when the assumed moment is self-consistent, which holds both at $\Delta=0$ and at the root. The antiferromagnet is therefore lower than the paramagnet.

### (b) The density of states

With $a$ and $b$ from hint 2, $\cos k_x+\cos k_y=2\cos a\cos b$, so

$$\varepsilon=-4t\cos a\cos b .$$

When $a$ and $b$ run independently over $[-\pi,\pi)$, the point $(a+b,a-b)$ covers the Brillouin zone uniformly, twice. Zone averages can thus be taken over independent, uniform $a$ and $b$.

Let $x=|\varepsilon|/4t=|\cos a||\cos b|$. Each factor $y=|\cos a|$ has the density $f(y)=2/(\pi\sqrt{1-y^2})$ on $0<y<1$. The density of the product is

$$q(x)=\int_x^1\frac{dy}{y}f(y)f(x/y)=\frac4{\pi^2}\mathcal K(x),$$

$$\mathcal K(x)=\int_x^1\frac{dy}{\sqrt{(1-y^2)(y^2-x^2)}} .$$

This is the complete elliptic integral with complementary modulus $x$. Positive and negative energies share $q$ equally, so the density of states per site and spin is $\rho(\varepsilon)=q/(8t)=\mathcal K(|\varepsilon|/4t)/(2\pi^2t)$.

For small $x$, the substitution $y\to x/y$ leaves the integrand and measure unchanged and exchanges the ranges $(x,\sqrt x)$ and $(\sqrt x,1)$. Hence $\mathcal K$ is twice the integral over the upper range. There $x^2/y^2\le x$, so $\sqrt{y^2-x^2}$ may be replaced by $y$. The relative error of the integrand is of order $x^2/y^2$, and its integral is of order $x^2\int_{\sqrt x}dy/y^3=O(x)$. Thus

$$\mathcal K(x)=2\int_{\sqrt x}^1\frac{dy}{y\sqrt{1-y^2}}+O(x)=2\ln\frac{1+\sqrt{1-x}}{\sqrt x}+O(x)=\ln\frac4x+O(x),$$

and

$$\rho(\varepsilon)\simeq\frac{1}{2\pi^2t}\ln\frac{16t}{|\varepsilon|}.$$

This is the van Hove singularity. It comes from the saddle points $(\pi,0)$ and $(0,\pi)$, which lie at the Fermi level of the half-filled band.

### (c) Weak coupling

Set $\delta=\Delta/4t$. Inserting $q$ into the zone average gives

$$F=\int_0^1\frac{q(x)\,dx}{8t\sqrt{x^2+\delta^2}}=\frac{J(\delta)}{2\pi^2t},\qquad J(\delta)=\int_0^1\frac{\mathcal K(x)}{\sqrt{x^2+\delta^2}}\,dx .$$

The gap equation is $J(\delta)=2\pi^2t/U$. Small $U$ requires large $J$, hence small $\delta$. Write $\mathcal K(x)=\ln(4/x)+g(x)$ with $g=O(x)$, and call the two contributions $A$ and $B$.

**The logarithmic part.** Let $S=\operatorname{arsinh}(1/\delta)$. The constant $\ln4$ contributes $S\ln4$. For the remaining $-\ln x$, integrate by parts; the boundary terms vanish at both ends. Then put $x=\delta\sinh w$:

$$\int_0^1\frac{-\ln x}{\sqrt{x^2+\delta^2}}dx=\int_0^1\frac{\operatorname{arsinh}(x/\delta)}{x}dx=\int_0^S w\coth w\,dw .$$

With $\coth w=1+2/(e^{2w}-1)$ this is

$$\frac{S^2}{2}+\int_0^S\frac{2w\,dw}{e^{2w}-1}\to\frac{S^2}{2}+\frac12\int_0^\infty\frac{v\,dv}{e^v-1}=\frac{S^2}2+\frac{\pi^2}{12},$$

where $v=2w$ and the last integral is $\pi^2/6$. Since $S=L+O(\delta^2)$ with $L=\ln(2/\delta)$,

$$A=\frac{L^2}{2}+L\ln4+\frac{\pi^2}{12}+o(1).$$

**The regular part.** As $\delta\to0$, $B$ tends to $C=\int_0^1g(x)\,dx/x$. To bound the error, use

$$0\le\frac1x-\frac1{\sqrt{x^2+\delta^2}}\le\min\left(\frac1x,\frac{\delta^2}{2x^3}\right).$$

With $|g|\le cx$, the ranges $x<\delta$ and $x>\delta$ contribute at most $c\delta$ and $c\delta/2$, so $B=C+O(\delta)$.

To find $C$, take $s>0$. The average of $x^{s-1}$ factorizes:

$$\frac4{\pi^2}\int_0^1x^{s-1}\mathcal K(x)\,dx=\left[\frac2\pi\int_0^{\pi/2}\cos^{s-1}a\,da\right]^2=\frac1\pi\left[\frac{\Gamma(s/2)}{\Gamma((s+1)/2)}\right]^2 .$$

Using $\Gamma(s/2)=(2/s)\Gamma(1+s/2)$,

$$\int_0^1x^{s-1}\mathcal K(x)\,dx=\frac{R(s)}{s^2},\qquad R(s)=\pi\left[\frac{\Gamma(1+s/2)}{\Gamma(1/2+s/2)}\right]^2 .$$

Here $R(0)=1$, because $\Gamma(1/2)=\sqrt\pi$. With $\psi=\Gamma'/\Gamma$, the values $\psi(1)-\psi(\frac12)=2\ln2$ and $\psi'(1)-\psi'(\frac12)=\pi^2/6-\pi^2/2=-\pi^2/3$ give

$$\ln R=2s\ln2-\frac{\pi^2s^2}{12}+O(s^3),$$

$$R=1+2s\ln2+s^2\left(2\ln^22-\frac{\pi^2}{12}\right)+O(s^3).$$

The logarithm alone has the moment $\int_0^1x^{s-1}\ln(4/x)\,dx=(\ln4)/s+1/s^2$. Subtracting it removes both poles, and $s\to0$ leaves

$$C=2\ln^22-\frac{\pi^2}{12}\approx0.1384 .$$

**Sum.** The terms $\pm\pi^2/12$ cancel. Since $2\ln^22=\frac12(\ln4)^2$, the rest is a complete square:

$$J(\delta)=\frac12(L+\ln4)^2+o(1)=\frac12\ln^2\frac8\delta+o(1)=\frac12\ln^2\frac{32t}{\Delta}+o(1).$$

The gap equation becomes $\ln^2(32t/\Delta)=4\pi^2t/U+o(1)$. The logarithm is positive because $\Delta$ is small. Taking the root changes the $o(1)$ into a still smaller additive error in the logarithm, so

$$\boxed{\Delta=32\,t\,e^{-2\pi\sqrt{t/U}}\,[1+o(1)],\qquad U/t\to0}$$

The prefactor 32 is fixed by the term linear in $L$. A leftover constant $c$, with $J=\frac12\ln^2(32t/\Delta)+c$, would shift the logarithm by $-c\sqrt{U/t}/2\pi$. This vanishes as $U\to0$ and would leave the prefactor unchanged, but it would give a correction of relative order $\sqrt{U/t}$. The cancellation found above shows that $c=0$, so this correction is absent.

The origin of the square root can be read from the gap equation. Energies well above $\Delta$ contribute $\int\rho(\varepsilon)\,d\varepsilon/\varepsilon$ to $1/U$. The factor $1/\varepsilon$ comes from nesting, since every state near the Fermi level has a partner at the opposite energy. It supplies one logarithm, and $\rho$ supplies another. Thus $1/U$ grows as the square of $\ln(1/\Delta)$.

### (d) Numbers, limits and energy gain

For $U=2t$, $2\pi\sqrt{t/U}=4.4429$ and $e^{-4.4429}=0.01176$. The formula gives $\Delta=32\times0.01176\,t=0.376\,t$. The numerical solution is also $0.376\,t$, so the full gap is $0.752\,t$ and the moment is $m=2\Delta/U=0.376$.

| $U/t$ | $\Delta/t$, solved | $\Delta/t$, formula | $m$ |
|---:|---:|---:|---:|
| 0.5 | 0.00443 | 0.00443 | 0.018 |
| 1 | 0.0598 | 0.0598 | 0.120 |
| 2 | 0.3761 | 0.3764 | 0.376 |
| 4 | 1.381 | 1.383 | 0.691 |
| 8 | 3.571 | 3.470 | 0.893 |

The formula is 0.1 % above the solution at $U=4t$ and about 3 % below it at $U=8t$. By continuity the two cross in between, so close agreement near the crossing does not by itself show that the expansion is accurate there. At strong coupling the law must fail: for $\Delta\gg t$, $F\to1/(2\Delta)$, hence $\Delta\to U/2$ and $m\to1$, while the formula saturates at $32t$.

The numerical check also iterates the Hartree-Fock equations in real space on $10\times10$ sites at $U=4t$, with every site density free. It reaches $m=0.6908$ and a gap of $2.763\,t$, in agreement with the gap equation on that lattice.

For the energy gain, integrate $de/d\Delta$ from zero to the solution:

$$e(0)-e(\Delta)=\int_0^\Delta2D\,[F(D)-F(\Delta)]\,dD .$$

At weak coupling $F(D)\simeq\ln^2(32t/D)/(4\pi^2t)$. With $\Lambda=\ln(32t/\Delta)$, two integrations by parts give

$$\int_0^\Delta2D\ln^2\frac{32t}{D}\,dD=\Delta^2\left(\Lambda^2+\Lambda+\frac12\right).$$

Subtracting $\Delta^2\Lambda^2$ leaves

$$e(0)-e(\Delta)\simeq\frac{\Delta^2}{4\pi^2t}\left(\ln\frac{32t}{\Delta}+\frac12\right).$$

At $U=t$, the logarithm is $6.283$ and the gain is $(0.05976)^2\times6.783\,t/39.48=6.14\times10^{-4}\,t$ per site. Direct integration of the energy gives the same value to these digits.

These are results of Hartree-Fock theory for this model. Fluctuations about the mean field are not included.

## Variation 1: nesting without the van Hove singularity

*Let the hoppings along the two axes be $t_x<t_y$. How does the gap depend on $U$?*

The band $\varepsilon=-2t_x\cos k_x-2t_y\cos k_y$ still obeys $\varepsilon_{\mathbf k+\mathbf Q}=-\varepsilon_{\mathbf k}$, so the gap equation keeps its form. The band velocity vanishes where $\sin k_x=\sin k_y=0$. Those points have energies $\pm2(t_y+t_x)$ and $\pm2(t_y-t_x)$, none of them zero, so $\rho(0)$ is finite. Then

$$\frac1U=\int\frac{\rho(\varepsilon)\,d\varepsilon}{2\sqrt{\varepsilon^2+\Delta^2}}=\rho(0)\ln\frac1\Delta+\text{const}+o(1),\qquad \Delta\propto e^{-1/[U\rho(0)]} .$$

To find $\rho(0)$, fix $k_x$. Two values of $k_y$ satisfy $\cos k_y=-\kappa\cos k_x$ with $\kappa=t_x/t_y$, and each has $|\partial\varepsilon/\partial k_y|=2t_y\sqrt{1-\kappa^2\cos^2k_x}$. Hence

$$\rho(0)=\int_{-\pi}^{\pi}\frac{dk_x}{(2\pi)^2}\frac{1}{t_y\sqrt{1-\kappa^2\cos^2k_x}}=\frac{K(\kappa)}{\pi^2t_y},$$

where $K(\kappa)=\int_0^{\pi/2}d\theta/\sqrt{1-\kappa^2\sin^2\theta}$. For $t_x=0.5t$ and $t_y=t$, $\rho(0)=0.1708/t$. The numerical slope $dF/d\ln(1/\Delta)$ between $\Delta=0.02t$ and $0.01t$ is also $0.1708/t$.

## Variation 2: the van Hove singularity without nesting

*Return to equal hoppings $t$ and add $4t'\cos k_x\cos k_y$ to the band, with $0<t'<t/2$. Keep the chemical potential, measured from the uniform Hartree shift $Un/2$ with $n$ the mean number of electrons per site, at the saddle energy $-4t'$. How does $F$ grow as $\Delta\to0$?*

The added term is unchanged by $\mathbf k\to\mathbf k+\mathbf Q$, so it breaks nesting. Let $u=a-\pi/2$ and $v=b-\pi/2$ be distances from a saddle. The odd and even parts of the energy, relative to the chemical potential, are

$$\varepsilon=-4t\sin u\sin v,\qquad \xi=4t'(\sin^2u+\sin^2v)\ge0 .$$

The two levels are $\xi\pm\sqrt{\varepsilon^2+\Delta^2}$. At $\Delta=0$ a state is filled if $\varepsilon<-\xi$, which is less than half the zone, so this system is below half filling. The densities are $\langle n_{i\sigma}\rangle=\frac n2+\frac\sigma2(-1)^im$, the staggered potential is still $-\sigma(-1)^i\Delta$, and self-consistency for $\Delta\neq0$ still reads $1/U=F$. This variation examines only the growth of $F$ for two-sublattice order. It does not show that this order is the lowest Hartree-Fock state at this filling, where other states, such as a ferromagnet or a state of modulated density, can compete.

If both levels are empty, the pair has no staggered density. It contributes $1/(2\sqrt{\varepsilon^2+\Delta^2})$ to $F$ if one level is filled, which requires $\sqrt{\varepsilon^2+\Delta^2}>\xi$. By symmetry take $0<u,v<\pi/2$, with weight $4/\pi^2$. Near the saddle put $u=r\cos\varphi$, $v=r\sin\varphi$. For $r^2\gg\delta$ the condition is $uv>(t'/t)(u^2+v^2)$, which restricts the angle, and

$$F\simeq\frac{1}{2\pi^2t}\int_{\sqrt\delta}\frac{dr}{r}\int\frac{d\varphi}{\sin\varphi\cos\varphi}.$$

The region $r\lesssim\sqrt\delta$ adds a constant, as rescaling $u$ and $v$ by $\sqrt\delta$ shows. The radial integral is $\frac12\ln(1/\delta)$ plus a constant. With $\tau=\tan\varphi$, the angular integral is $\int d\tau/\tau$ between the roots of $\tau^2-(t/t')\tau+1=0$. These are $e^{\pm\theta}$ with $\cosh\theta=t/2t'$, so the integral is $2\theta$. Therefore

$$\frac{dF}{d\ln(1/\Delta)}\to\frac{1}{2\pi^2t}\operatorname{arcosh}\frac{t}{2t'} .$$

This is again a single logarithm. For $t'=0$ the angular restriction disappears, and the angular integral grows logarithmically near the axes until $\Delta$ cuts it off; that is the second logarithm.

Slopes in units of $1/t$, with $t'=0.2t$ in the middle column:

| Range of $\Delta/4t$ | van Hove, no nesting | both |
|---|---:|---:|
| $10^{-3}$ to $10^{-4}$ | 0.0794 | 0.514 |
| $10^{-5}$ to $10^{-6}$ | 0.0794 | 0.747 |

The limiting formula gives $0.0794$ for the middle column. With both features the slope is $\ln(32t/\Delta)/(2\pi^2t)$ and keeps growing. In these two controls, removing either feature leaves one logarithm in $F$. The squared logarithm, and with it the square root in the exponent of (c), arises here from nesting and the van Hove singularity acting together.

## Calculated quantities

```
Energies in units of t; F and its slopes in 1/t
Real-space HF, 10x10 sites, U = 4.0 t:
  staggered moment m = 0.690833
  band gap = 2.763331 t; 2 Delta, k sum = 2.763331 t
  energy per site: HF -0.797009 t, formula -0.797009 t
States with |eps| < 1.2 t: sum 0.43832, DOS 0.43833
F at Delta = 0.05 t: k sum 1.05754325, DOS 1.05754325 1/t
Constant from regular part: quadrature 0.13843899, exact 0.13843899
Coefficient of delta^2 ln^2(8/delta) in J: -0.06250
Infinite lattice: U/t, Delta/t, formula/t, Delta/formula, m
  0.5  0.004427  0.004427  1.00000  0.01771
  1.0  0.059755  0.059758  0.99995  0.11951
  2.0  0.376084  0.376383  0.99920  0.37608
  3.0  0.849065  0.850558  0.99825  0.56604
  4.0  1.381308  1.382845  0.99889  0.69065
  8.0  3.570998  3.470485  1.02896  0.89275
Full band gap at U = 2 t: 0.752168 t
Slope of ln Delta against sqrt(t/U), U = 0.3 to 0.5 t: -6.283184
-2 pi = -6.283185
Energy gain per site at U = t: 6.135470e-04 t
  weak-coupling formula: 6.135241e-04 t
Slopes dF/dln(1/Delta), in 1/t:
  nesting only, tx = 0.5 t, ty = 1.0 t: 0.170838
    density of states at Fermi level: 0.170802
  van Hove only, t' = 0.2 t:
    Delta/4t from 1e-3 to 1e-4: 0.079368
    Delta/4t from 1e-5 to 1e-6: 0.079375
    limiting formula: 0.079375
  nesting and van Hove together:
    Delta/4t from 1e-3 to 1e-4: 0.513622
    Delta/4t from 1e-5 to 1e-6: 0.746923
```
